# Faust-Henry Coefficient and LO/TO Raman Ratio in Zincblende Crystals, with GaAs: a program that tests the result

```python
"""Faust-Henry coefficient and LO/TO Raman ratio of a zincblende crystal.

Result under test, for delta chi_ij = |eps_ijk| (a u_k + b E_k):
  C = a e / (b K),  K = mu wT^2,
  I_LO/I_TO = G (wsL/wsT)^3 (nL+1)/(nT+1) (wT/wL)
              * [1 - (wL^2 - wT^2)/(C wT^2)]^2   (Stokes photon counts).
u: anion minus cation displacement; E: macroscopic field; e: dynamical charge;
a: deformation coefficient; b: clamped-ion electro-optic coefficient;
wT, wL: TO and LO frequencies; ws: scattered light frequency; n: Bose number;
G: ratio of polarization factors.
The test crystal is a bond-orbital model in Hartree atomic units, defined by
its energy alone. The GaAs example uses SI and rough typical input values.
"""
import numpy as np
from mpmath import mp, mpf
from scipy import constants as sc

mp.dps = 40
STEP = mpf(10) ** -8

# ---------------- bond-orbital test crystal (atomic units) ----------------
V2, V3, BOND = mpf("0.2"), mpf("0.08"), mpf("4.6")
VOLUME = 16 * BOND ** 3 / (3 * mp.sqrt(3))
REPULSION = V2 ** 2 / mp.sqrt(V2 ** 2 + V3 ** 2)   # zero bond tension at rest
SIGNS = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
BONDS = [[s * BOND / mp.sqrt(3) for s in t] for t in SIGNS]
ZERO = [mpf(0)] * 3


def energy(u, field):
    """Cell energy at displacement u in a fixed macroscopic field."""
    total = -sum(f * x for f, x in zip(field, u))
    for bond in BONDS:
        r = [p + x for p, x in zip(bond, u)]
        r2 = sum(x * x for x in r)
        scale = (BOND ** 2 / r2) ** 2
        polar = V3 - sum(f * x for f, x in zip(field, r)) / 2
        total += -2 * mp.sqrt(V2 ** 2 * scale + polar ** 2) + REPULSION * scale
    return total


def shifted(vector, k, amount):
    new = list(vector)
    new[k] += amount
    return new


def along(direction, length):
    return [length * c for c in direction]


def dipole(u, field, k):
    return -(energy(u, shifted(field, k, STEP))
             - energy(u, shifted(field, k, -STEP))) / (2 * STEP)


def force(u, field, k):
    return -(energy(shifted(u, k, STEP), field)
             - energy(shifted(u, k, -STEP), field)) / (2 * STEP)


def chi(u, field, i, j):
    """Clamped-ion susceptibility from the second field derivative."""
    total = mpf(0)
    for si in (1, -1):
        for sj in (1, -1):
            f = shifted(shifted(field, i, si * STEP), j, sj * STEP)
            total += si * sj * energy(u, f)
    return -total / (4 * STEP ** 2 * VOLUME)


def close(x, y, tolerance):
    return abs(x - y) <= tolerance * max(abs(x), abs(y))


def dchi_du(i, j, k):
    return (chi(shifted(ZERO, k, STEP), ZERO, i, j)
            - chi(shifted(ZERO, k, -STEP), ZERO, i, j)) / (2 * STEP)


def dchi_dfield(i, j, k):
    return (chi(ZERO, shifted(ZERO, k, STEP), i, j)
            - chi(ZERO, shifted(ZERO, k, -STEP), i, j)) / (2 * STEP)


a_model, b_model = dchi_du(0, 1, 2), dchi_dfield(0, 1, 2)
for i in range(3):
    for j in range(3):
        for k in range(3):
            allowed = 1 if len({i, j, k}) == 3 else 0
            assert abs(dchi_du(i, j, k) - allowed * a_model) < 1e-9 * abs(a_model)
            assert abs(dchi_dfield(i, j, k) - allowed * b_model) < 1e-9 * abs(b_model)

z_step = [mpf(0), mpf(0), STEP]
charge = dipole(z_step, ZERO, 2) / STEP
stiff_to = -force(z_step, ZERO, 2) / STEP
eps_inf = 1 + 4 * mp.pi * chi(ZERO, ZERO, 2, 2)
c_model = a_model * charge / (b_model * stiff_to)
assert stiff_to > 0


def longitudinal_field(u, q):
    """Field strength along unit vector q that makes D.q vanish."""
    s = mpf(0)
    for _ in range(14):
        f = along(q, s)
        p = sum(dipole(u, f, k) * q[k] for k in range(3) if q[k] != 0) / VOLUME
        s -= (s + 4 * mp.pi * p) / eps_inf
    return s


# LO stiffness from the force at D = 0; static response from relaxed ions
q_z = [mpf(0), mpf(0), mpf(1)]
q_111 = [1 / mp.sqrt(3)] * 3
field_lo = longitudinal_field(z_step, q_z)
stiff_lo = -force(z_step, along(q_z, field_lo), 2) / STEP
static_field = along(q_z, STEP)
relaxed = list(ZERO)
for _ in range(14):
    relaxed[2] += force(relaxed, static_field, 2) / stiff_to
eps_static = 1 + 4 * mp.pi * dipole(relaxed, static_field, 2) / (VOLUME * STEP)
assert close(stiff_lo / stiff_to, eps_static / eps_inf, 1e-8)
assert close(stiff_lo - stiff_to,
             4 * mp.pi * charge ** 2 / (VOLUME * eps_inf), 1e-8)

# LO modulation of chi relative to the same displacement without field
bracket_formula = 1 - (stiff_lo / stiff_to - 1) / c_model
bracket_001 = (chi(z_step, along(q_z, field_lo), 0, 1)
               / chi(z_step, ZERO, 0, 1))
u_111 = along(q_111, STEP)
f_111 = along(q_111, longitudinal_field(u_111, q_111))


def chi_parallel(u, field):
    """Element for both polarizations along (1,-1,0)/sqrt(2)."""
    return (chi(u, field, 0, 0) + chi(u, field, 1, 1)) / 2 - chi(u, field, 0, 1)


rest = chi_parallel(ZERO, ZERO)
bracket_111 = ((chi_parallel(u_111, f_111) - rest)
               / (chi_parallel(u_111, ZERO) - rest))
assert close(bracket_001, bracket_formula, 1e-6)
assert close(bracket_111, bracket_formula, 1e-6)

# electro-optic route: r41 from relaxed ions, d14 from second harmonic
eps_tensor = mp.matrix(3, 3)
for i in range(3):
    for j in range(3):
        eps_tensor[i, j] = (i == j) + 4 * mp.pi * chi(relaxed, static_field, i, j)
r41_model = (eps_tensor ** -1)[0, 1] / STEP
drive, samples = mpf(10) ** -6, 8
harmonic = mpf(0)
for m in range(samples):
    phase = 2 * mp.pi * m / samples
    f = drive * mp.cos(phase)
    harmonic += 2 * dipole(ZERO, [mpf(0), f, f], 0) * mp.cos(2 * phase) / samples
d14_model = 4 * mp.pi * harmonic / (2 * drive ** 2 * VOLUME)   # SI convention
c_optic = -eps_inf ** 2 * r41_model / (4 * d14_model) - 1
assert close(4 * d14_model, 4 * mp.pi * b_model, 1e-6)
assert close(c_optic, c_model, 1e-6)

# thermal Stokes strengths from grid diagonalization; a heavy mass keeps the
# anharmonic part of the model energy below the tolerance used
MASS, POINTS = 1.0e9, 101
omega_to = float(mp.sqrt(stiff_to / MASS))
omega_lo = float(mp.sqrt(stiff_lo / MASS))
temperature = omega_to
width = 1 / np.sqrt(2 * MASS * omega_to)
grid = np.linspace(-12 * width, 12 * width, POINTS)
spacing = grid[1] - grid[0]
index = np.arange(POINTS)
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi ** 2 / 3, 2.0 / safe ** 2)
kinetic = kinetic * (-1.0) ** np.abs(diff) / (2 * MASS * spacing ** 2)


def stokes_strength(longitudinal):
    potential, modulation = [], []
    origin = energy(ZERO, ZERO)
    for x in grid:
        u = [mpf(0), mpf(0), mpf(float(x))]
        s = longitudinal_field(u, q_z) if longitudinal else mpf(0)
        f = along(q_z, s)
        potential.append(float(energy(u, f) - VOLUME * s ** 2 / (8 * mp.pi) - origin))
        modulation.append(float(chi(u, f, 0, 1)))
    levels, states = np.linalg.eigh(kinetic + np.diag(potential))
    weights = np.exp(-(levels[:15] - levels[0]) / temperature)
    weights /= weights.sum()
    elements = [states[:, n + 1] @ (np.array(modulation) * states[:, n])
                for n in range(15)]
    return float(np.sum(weights * np.array(elements) ** 2))


def bose(x):
    return 1 / np.expm1(x)


ratio_grid = stokes_strength(True) / stokes_strength(False)
ratio_formula = (omega_to / omega_lo * float(bracket_formula) ** 2
                 * (bose(omega_lo / temperature) + 1)
                 / (bose(omega_to / temperature) + 1))
assert close(ratio_grid, ratio_formula, 2e-3)

# ---------------- polarization factors ----------------
raman = np.zeros((3, 3, 3))
for i in range(3):
    for j in range(3):
        for k in range(3):
            raman[i, j, k] = len({i, j, k}) == 3


def factors(q, e_in, e_out):
    vector = np.einsum("i,ijk,j->k", e_out, raman, e_in)
    lo = (vector @ q) ** 2
    return lo, vector @ vector - lo


root2 = np.sqrt(2.0)
e_110, e_1m10 = np.array([1, 1, 0]) / root2, np.array([1, -1, 0]) / root2
lo_001, to_001 = factors(np.array([0, 0, 1.0]), e_110, e_110)
lo_110, to_110 = factors(e_110, e_1m10, e_1m10)
assert np.allclose([lo_001, to_001, lo_110, to_110], [1, 0, 0, 1])
n_111 = np.ones(3) / np.sqrt(3)
second = np.cross(n_111, e_1m10)
for angle in (0.0, 0.3, 1.1, 2.0):
    e = np.cos(angle) * e_1m10 + np.sin(angle) * second
    e_cross = -np.sin(angle) * e_1m10 + np.cos(angle) * second
    lo_111, to_111 = factors(n_111, e, e)
    assert np.allclose([lo_111, to_111], [1 / 3, 2 / 3])
    assert np.allclose(factors(n_111, e, e_cross), [0, 2 / 3])
g_111 = lo_111 / to_111

# ---------------- GaAs: rough typical values ----------------
nu_to, nu_lo = 268.0, 292.0            # cm^-1
lattice_nm, eps_gaas = 0.565, 10.9
mass_ga, mass_as = 69.72, 74.92        # u
index_laser, laser_nm, kelvin = 3.48, 1064.0, 300.0
r41_pm, d14_pm = -1.5, 110.0           # pm/V, r41 at fixed strain
gap_ev, carrier_cm3, mass_ratio = 1.42, 1.0e16, 0.067

to_angular = 2 * np.pi * sc.c * 100
w_to, w_lo = nu_to * to_angular, nu_lo * to_angular
mu = mass_ga * mass_as / (mass_ga + mass_as) * sc.atomic_mass
cell = (lattice_nm * 1e-9) ** 3 / 4
stiff = mu * w_to ** 2
split = (nu_lo / nu_to) ** 2 - 1
e_star = -np.sqrt(sc.epsilon_0 * eps_gaas * cell * stiff * split)
b_gaas = 4 * d14_pm * 1e-12
total_eo = -index_laser ** 4 * r41_pm * 1e-12
c_gaas = total_eo / b_gaas - 1
a_gaas = c_gaas * b_gaas * stiff / e_star
u_pm = 1.0
lo_field = -stiff * split * u_pm * 1e-12 / e_star
part_u, part_e = a_gaas * u_pm * 1e-12, b_gaas * lo_field
bracket = 1 - split / c_gaas
assert close((part_u + part_e) / part_u, bracket, 1e-10)

nu_laser = 1e7 / laser_nm
thermal = sc.k * kelvin / (sc.h * sc.c * 100)
n_to, n_lo = bose(nu_to / thermal), bose(nu_lo / thermal)
light = ((nu_laser - nu_lo) / (nu_laser - nu_to)) ** 3
prefactor = light * (n_lo + 1) / (n_to + 1) * nu_to / nu_lo


def ratio_for(c):
    return prefactor * (1 - split / c) ** 2


ratio = ratio_for(c_gaas)
root = np.sqrt(ratio / prefactor)
candidates = [split / (1 - root), split / (1 + root)]
assert min(abs(c - c_gaas) for c in candidates) < 1e-10
c_wrong = -total_eo / b_gaas - 1

# sizes of neglected effects
eps_zero = eps_gaas * (nu_lo / nu_to) ** 2
q_scaled = (index_laser * (2 * nu_laser - nu_to) / nu_to) ** 2
x_pol = min(np.roots([eps_gaas, -(q_scaled + eps_zero), q_scaled]).real)
retardation = (1 - x_pol) / c_gaas
plasma = np.sqrt(carrier_cm3 * 1e6 * sc.e ** 2
                 / (sc.epsilon_0 * eps_gaas * mass_ratio * sc.m_e)) / to_angular
coupled = np.sqrt(max(np.roots([1, -(nu_lo ** 2 + plasma ** 2),
                                plasma ** 2 * nu_to ** 2]).real))
ev_per_cm = sc.h * sc.c * 100 / sc.e
photon = nu_laser * ev_per_cm
detuning = gap_ev - photon
edge_ratio = ((detuning + nu_to * ev_per_cm) / (detuning + nu_lo * ev_per_cm)) ** 2
edge_growth = gap_ev ** 2 / (gap_ev ** 2 - photon ** 2)


def show(label, value, digits=4, unit=""):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


print("TEST CRYSTAL (bond-orbital model, atomic units)")
show("covalent energy V2", V2, 3, "hartree")
show("polar energy V3", V3, 3, "hartree")
show("bond length", BOND, 3, "bohr")
show("anion dynamical charge", charge, 4, "e")
show("TO force constant", stiff_to, 4, "hartree/bohr^2")
show("electronic dielectric constant", eps_inf)
show("static dielectric constant", eps_static)
show("wL^2/wT^2 from force at D=0", stiff_lo / stiff_to)
show("C from a, b, e, K", c_model, 5)
show("C from r41 and d14", c_optic, 5)
show("LO bracket, formula", bracket_formula, 5)
show("LO bracket, direct, q along 001", bracket_001, 5)
show("LO bracket, direct, q along 111", bracket_111, 5)
show("thermal LO/TO ratio, grid", ratio_grid, 5)
show("thermal LO/TO ratio, formula", ratio_formula, 5)
print("GaAs (rough typical inputs)")
show("TO wavenumber", nu_to, 4, "cm^-1")
show("LO wavenumber", nu_lo, 4, "cm^-1")
show("lattice constant", lattice_nm, 3, "nm")
show("electronic dielectric constant", eps_gaas, 3)
show("refractive index at laser", index_laser, 3)
show("laser wavelength", laser_nm, 4, "nm")
show("temperature", kelvin, 3, "K")
show("r41 at fixed strain", r41_pm, 3, "pm/V")
show("d14", d14_pm, 3, "pm/V")
show("b = 4 d14", b_gaas * 1e12, 4, "pm/V")
show("b(1+C) = -n^4 r41", total_eo * 1e12, 4, "pm/V")
show("Faust-Henry coefficient C", c_gaas, 3)
show("anion dynamical charge", e_star / sc.e, 3, "e")
show("deformation coefficient a (SI chi)", a_gaas * 1e-9, 3, "1/nm")
show("LO field for u = 1 pm", lo_field * 1e-8, 3, "MV/cm")
show("delta chi from displacement", part_u, 3)
show("delta chi from field", part_e, 3)
show("(wL^2-wT^2)/wT^2", split)
show("LO bracket", bracket)
show("LO bracket squared", bracket ** 2)
show("amplitude factor wT/wL", nu_to / nu_lo)
show("Bose factor ratio", (n_lo + 1) / (n_to + 1))
show("scattered-light factor", light)
show("LO/TO photon ratio, G = 1", ratio)
show("G on (111), parallel", g_111, 3)
show("LO/TO photon ratio on (111)", g_111 * ratio)
show("G = 1 ratio if C = -0.4", ratio_for(-0.4), 3)
show("G = 1 ratio if C = -0.6", ratio_for(-0.6), 3)
print(f"C values giving the same ratio: {candidates[0]:.3f}, {candidates[1]:.3f}")
show("C with wrong relative sign", c_wrong, 3)
show("G = 1 ratio with that C", ratio_for(c_wrong), 3)
print("NEGLECTED EFFECTS (GaAs)")
show("TO field term / displacement term, retardation", 100 * retardation, 2, "%")
show("electron density assumed", carrier_cm3, 2, "cm^-3")
show("plasma wavenumber", plasma, 3, "cm^-1")
show("LO shift by plasmon coupling, cold plasma", coupled - nu_lo, 2, "cm^-1")
show("band gap (rough)", gap_ev, 3, "eV")
show("photon energy", photon, 4, "eV")
show("LO/TO change, single pole at gap", 100 * (edge_ratio - 1), 2, "%")
show("growth of a gap pole from zero freq.", edge_growth, 3, "times")
print("finished without a failed check")
```

Running it gives:

```
TEST CRYSTAL (bond-orbital model, atomic units)
covalent energy V2: 0.2 hartree
polar energy V3: 0.08 hartree
bond length: 4.6 bohr
anion dynamical charge: -1.339 e
TO force constant: 0.0807 hartree/bohr^2
electronic dielectric constant: 3.367
static dielectric constant: 4.299
wL^2/wT^2 from force at D=0: 1.277
C from a, b, e, K: -0.35558
C from r41 and d14: -0.35558
LO bracket, formula: 1.7785
LO bracket, direct, q along 001: 1.7785
LO bracket, direct, q along 111: 1.7785
thermal LO/TO ratio, grid: 2.614
thermal LO/TO ratio, formula: 2.6138
GaAs (rough typical inputs)
TO wavenumber: 268 cm^-1
LO wavenumber: 292 cm^-1
lattice constant: 0.565 nm
electronic dielectric constant: 10.9
refractive index at laser: 3.48
laser wavelength: 1064 nm
temperature: 300 K
r41 at fixed strain: -1.5 pm/V
d14: 110 pm/V
b = 4 d14: 440 pm/V
b(1+C) = -n^4 r41: 220 pm/V
Faust-Henry coefficient C: -0.5
anion dynamical charge: -2.2 e
deformation coefficient a (SI chi): 95.3 1/nm
LO field for u = 1 pm: 0.811 MV/cm
delta chi from displacement: 0.0953
delta chi from field: 0.0357
(wL^2-wT^2)/wT^2: 0.1871
LO bracket: 1.374
LO bracket squared: 1.889
amplitude factor wT/wL: 0.9178
Bose factor ratio: 0.9601
scattered-light factor: 0.9921
LO/TO photon ratio, G = 1: 1.651
G on (111), parallel: 0.5
LO/TO photon ratio on (111): 0.8255
G = 1 ratio if C = -0.4: 1.88
G = 1 ratio if C = -0.6: 1.5
C values giving the same ratio: -0.500, 0.079
C with wrong relative sign: -1.5
G = 1 ratio with that C: 1.11
NEGLECTED EFFECTS (GaAs)
TO field term / displacement term, retardation: -0.007 %
electron density assumed: 1e+16 cm^-3
plasma wavenumber: 35 cm^-1
LO shift by plasmon coupling, cold plasma: 0.34 cm^-1
band gap (rough): 1.42 eV
photon energy: 1.165 eV
LO/TO change, single pole at gap: -2 %
growth of a gap pole from zero freq.: 3.06 times
finished without a failed check
```
